# Does every band have its minimum at the zone centre?: a numerical check

```python
# Result under test: a tight-binding chain band e + 2 V cos(k d) has its minimum
# at k = 0 for V < 0 (s and pp-pi) and its maximum there for V > 0 (pp-sigma),
# with all p orbitals pointing the same way.  The fcc p bands are tested too.
# d: neighbour distance, a: fcc cube edge, V_*: hoppings, lam: spin-orbit
# constant in lam L.S.  Energies in eV, lengths in nm, p level at zero.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

HB2M = const.hbar**2 / (const.m_e * const.e) * 1e18   # hbar^2/m in eV nm^2
d = 0.35
a = d * np.sqrt(2)
e_s, V_ss, V_sp, V_sig, V_pi, lam = -8.0, -0.4, 0.7, 1.4, -0.3, 1.0

# ---- 1. Overlaps of Gaussian p orbitals, by quadrature -------------------
def overlaps(alpha_d2):
    """End-on and sideways overlap for unit distance."""
    al = alpha_d2
    pair = lambda x: np.exp(-al * x**2 - al * (x - 1)**2)
    one = lambda x: np.exp(-2 * al * x**2)
    lim = (-8, 9)
    end = quad(lambda x: x * (x - 1) * pair(x), *lim, points=[0, 1])[0]
    end /= quad(lambda x: x * x * one(x), *lim, points=[0, 1])[0]
    side = quad(pair, *lim, points=[0, 1])[0]
    side /= quad(one, *lim, points=[0, 1])[0]
    return end, side

for al in (0.5, 2.0, 4.0):
    end, side = overlaps(al)
    assert abs(end - (1 - al) * np.exp(-al / 2)) < 1e-7
    assert abs(side - np.exp(-al / 2)) < 1e-7
S_short = overlaps(0.5)[0]
S_end, S_side = overlaps(4.0)
assert S_short > 0 > S_end and S_side > 0

# ---- 2. Chain of 2D Gaussian wells, no hopping assumed -------------------
depth, width, box = 60.0, 0.08, 0.8
n = np.arange(-7, 8)
G = 2 * np.pi * n / d
Vx = (width * np.sqrt(2 * np.pi) / d
      * np.exp(-(G[:, None] - G[None, :])**2 * width**2 / 2))
y = np.linspace(-box / 2, box / 2, 2001)
dy = y[1] - y[0]
j = np.arange(1, 15)

def well_bands(k, parity):
    """Energies of states even or odd in y, at wave number k."""
    if parity == "even":
        q = (2 * j - 1) * np.pi / box
        f = np.sqrt(2 / box) * np.cos(np.outer(q, y))
    else:
        q = 2 * j * np.pi / box
        f = np.sqrt(2 / box) * np.sin(np.outer(q, y))
    Vy = (f * np.exp(-y**2 / (2 * width**2))) @ f.T * dy
    kin = HB2M / 2 * ((k + G)[:, None]**2 + q[None, :]**2)
    return np.linalg.eigvalsh(np.diag(kin.ravel()) - depth * np.kron(Vx, Vy))

nk = 12
kk = 2 * np.pi * np.arange(nk) / (nk * d)
even = np.array([well_bands(k, "even")[:2] for k in kk])
odd = np.array([well_bands(k, "odd")[0] for k in kk])
wells = {"s": even[:, 0], "p-sigma": even[:, 1], "p-pi": odd}
hop = {}
for name, band in wells.items():
    hop[name] = np.mean(band * np.cos(kk * d))
    second = np.mean(band * np.cos(2 * kk * d))
    assert abs(second) < 0.3 * abs(hop[name])
    centre_minus_edge = band[0] - band[nk // 2]
    assert abs(centre_minus_edge / (4 * hop[name]) - 1) < 0.1
assert np.argmin(wells["s"]) == 0 and hop["s"] < 0
assert np.argmax(wells["p-sigma"]) == 0 and hop["p-sigma"] > 0
assert np.argmin(wells["p-pi"]) == 0 and hop["p-pi"] < 0

# ---- 3. Explicit neighbour sums for s, px, py, pz ------------------------
def bloch(k, neighbours, vsp=V_sp, vpi=V_pi):
    H = np.diag([e_s, 0, 0, 0]).astype(complex)
    for R in neighbours:
        u = R / np.linalg.norm(R)
        T = np.zeros((4, 4))
        T[0, 0] = V_ss
        T[0, 1:] = vsp * u
        T[1:, 0] = -vsp * u
        T[1:, 1:] = V_sig * np.outer(u, u) + vpi * (np.eye(3) - np.outer(u, u))
        H += T * np.exp(1j * np.dot(k, R))
    assert np.allclose(H, H.conj().T)
    return H

chain = [np.array([s * d, 0.0, 0.0]) for s in (1, -1)]
fcc = []
for i1, i2 in ((0, 1), (0, 2), (1, 2)):
    for s1 in (1, -1):
        for s2 in (1, -1):
            R = np.zeros(3)
            R[i1], R[i2] = s1 * a / 2, s2 * a / 2
            fcc.append(R)

def chain_unmixed(k):
    return np.diag(bloch(np.array([k, 0, 0]), chain, vsp=0)).real

E0, E_edge = chain_unmixed(0), chain_unmixed(np.pi / d)
h = 0.01 / d
curv = (chain_unmixed(h) + chain_unmixed(-h) - 2 * E0) / h**2
mass = HB2M / curv
for idx, V in ((0, V_ss), (1, V_sig), (2, V_pi)):
    assert abs(mass[idx] / (-HB2M / (2 * V * d**2)) - 1) < 1e-4

# s-p mixing in the chain: upper state of the s, px block
def sigma_mixed(k, vsp):
    H = bloch(np.array([k, 0, 0]), chain, vsp=vsp)
    return np.linalg.eigvalsh(H[:2, :2])[1]

gap0 = E0[1] - E0[0]
push = 4 * V_sp**2 / gap0
V_sp_limit = np.sqrt(V_sig * gap0) / 2
assert sigma_mixed(h, 0.97 * V_sp_limit) < sigma_mixed(0, 0)
assert sigma_mixed(h, 1.03 * V_sp_limit) > sigma_mixed(0, 0)
mixed = [sigma_mixed(k, V_sp) for k in np.linspace(0, np.pi / d, 101)]
assert np.argmax(mixed) == 0

# ---- 4. fcc p bands along Gamma-X ----------------------------------------
theta = np.linspace(0, np.pi, 121)                     # theta = k a / 2
path_X = [np.array([2 * t / a, 0, 0]) for t in theta]
for t, k in zip(theta, path_X):
    P, c = bloch(k, fcc)[1:, 1:], np.cos(t)
    long_ = 4 * (V_sig + V_pi) * c + 4 * V_pi
    trans = 2 * (V_sig + V_pi) * (1 + c) + 4 * V_pi * c
    assert np.allclose(P, np.diag([long_, trans, trans]))
P_G = np.diag(bloch(path_X[0], fcc)).real
P_X = np.diag(bloch(path_X[-1], fcc)).real
assert P_X[1] < P_G[1] and P_X[2] < P_G[2]
# transverse band: falls or rises from Gamma on either side of ratio 3
for ratio, falls in ((3.2, True), (2.8, False)):
    v = -V_sig / ratio
    change = (bloch(path_X[-1], fcc, vpi=v) - bloch(path_X[0], fcc, vpi=v))[2, 2]
    assert (change.real < 0) == falls

# ---- 5. fcc p bands along Gamma-K ----------------------------------------
theta_K = np.linspace(0, 0.75 * np.pi, 601)
path_K = [np.array([2 * t / a, 2 * t / a, 0]) for t in theta_K]

def top_p(vpi):
    return np.array([np.linalg.eigvalsh(bloch(k, fcc, vpi=vpi)[1:, 1:])[-1]
                     for k in path_K])

top = top_p(V_pi)
cK = np.cos(theta_K)
formula = 2*(V_sig - V_pi) + (2*V_sig + 6*V_pi)*cK + 4*V_pi*cK**2
assert np.allclose(top, formula)
assert np.argmax(top_p(-V_sig / 7.5)) == 0
assert np.argmax(top_p(-V_sig / 6.5)) > 0
rise_K = top.max() - top[0]

# ---- 6. Neglected effects: s-p mixing and spin-orbit coupling ------------
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
SO = np.zeros((8, 8), complex)
for i in range(3):
    L = np.zeros((4, 4), complex)
    p, q = (i + 1) % 3, (i + 2) % 3
    L[1 + p, 1 + q], L[1 + q, 1 + p] = -1j, 1j
    SO += lam / 2 * np.kron(L, pauli[i])

def full(k):
    return np.linalg.eigvalsh(np.kron(bloch(k, fcc), np.eye(2)) + SO)

full_X = np.array([full(k) for k in path_X])
full_K = np.array([full(k)[-1] for k in path_K])
split = full_X[0, -1] - full_X[0, 2]
assert abs(split - 1.5 * lam) < 1e-9
assert np.all(full_X[:, 2:] <= full_X[0, 2:] + 1e-9)   # six p bands fall
assert np.argmin(full_X[:, 0]) == 0                    # s band rises
rise_K_full = full_K.max() - full_K[0]

def long_curvature(vsp):
    """Second derivative of the longitudinal p band in theta at Gamma."""
    t = 0.01
    E = [np.linalg.eigvalsh(bloch(np.array([2*x/a, 0, 0]), fcc, vsp=vsp)[:2, :2])[1]
         for x in (0, t)]
    return 2 * (E[1] - E[0]) / t**2

curv_bare, curv_mixed = long_curvature(0), long_curvature(V_sp)
assert curv_bare < curv_mixed < 0
kT = const.k * 300 / const.e

# ---- Output --------------------------------------------------------------
print(f"Gaussian p overlap end-on, alpha d^2 = 4: {S_end:.3f}")
print(f"Gaussian p overlap sideways, alpha d^2 = 4: {S_side:.3f}")
print(f"Gaussian p overlap end-on, alpha d^2 = 0.5: {S_short:.3f}")
print(f"Wells: depth {depth:.0f} eV, width {width} nm, spacing {d} nm")
print(f"Wells: hard walls {box} nm apart across the chain")
for name, band in wells.items():
    print(f"Wells {name}: E(0) = {band[0]:.3f} eV, "
          f"E(edge) = {band[nk//2]:.3f} eV, V = {hop[name]:.4f} eV")
print(f"Input: d = {d} nm, fcc edge a = {a:.3f} nm")
print(f"Input: s level {e_s} eV, p level 0 eV")
print(f"Input: V_ss = {V_ss} eV, V_sp = {V_sp} eV")
print(f"Input: V_pp-sigma = {V_sig} eV, V_pp-pi = {V_pi} eV")
print(f"Input: spin-orbit constant = {lam} eV")
for name, i in (("s", 0), ("p-sigma", 1), ("p-pi", 2)):
    print(f"Chain {name}, unmixed: E(0) = {E0[i]:.2f} eV, "
          f"E(edge) = {E_edge[i]:.2f} eV, mass(0) = {mass[i]:.3f} m_e")
print(f"Chain: p-sigma minus s energy at k=0: {gap0:.2f} eV")
print(f"Chain: mixing term 4 V_sp^2/D = {push:.3f} eV")
print(f"Chain: V_sp at which the local peak is lost: {V_sp_limit:.2f} eV")
print(f"Chain p-sigma with mixing: E(0) = {mixed[0]:.2f} eV, "
      f"E(edge) = {mixed[-1]:.2f} eV")
print(f"fcc p bands at Gamma, no spin-orbit: {P_G[1]:.2f} eV")
print(f"fcc longitudinal p band at X: {P_X[1]:.2f} eV")
print(f"fcc transverse p bands at X: {P_X[2]:.2f} eV")
print(f"fcc ratio V_pp-sigma/|V_pp-pi|: {V_sig/abs(V_pi):.2f}")
print(f"fcc Gamma-K, p only: top above Gamma by {rise_K:.3f} eV")
print(f"fcc Gamma-K, p only: top at cos(qa/2) = {cK[np.argmax(top)]:.3f}")
print(f"fcc Gamma-K, s-p and spin-orbit: rise {rise_K_full:.3f} eV")
print(f"fcc Gamma-K, s-p and spin-orbit: top at cos(qa/2) = "
      f"{cK[np.argmax(full_K)]:.3f}")
print(f"fcc longitudinal d2E/dtheta2 at Gamma, p only: {curv_bare:.2f} eV")
print(f"fcc longitudinal d2E/dtheta2 at Gamma, s-p mixed: {curv_mixed:.2f} eV")
print(f"Spin-orbit splitting at Gamma: {split:.2f} eV")
print("Full model p pairs at Gamma (eV):", np.round(full_X[0, 2::2], 2))
print("Full model p pairs at X (eV):", np.round(full_X[-1, 2::2], 2))
print(f"Full model s band: Gamma {full_X[0,0]:.2f} eV, X {full_X[-1,0]:.2f} eV")
print(f"Thermal energy at 300 K: {kT:.4f} eV")
print("OK")
```

It prints:

```
Gaussian p overlap end-on, alpha d^2 = 4: -0.406
Gaussian p overlap sideways, alpha d^2 = 4: 0.135
Gaussian p overlap end-on, alpha d^2 = 0.5: 0.389
Wells: depth 60 eV, width 0.08 nm, spacing 0.35 nm
Wells: hard walls 0.8 nm apart across the chain
Wells s: E(0) = -36.444 eV, E(edge) = -36.348 eV, V = -0.0239 eV
Wells p-sigma: E(0) = -15.612 eV, E(edge) = -17.567 eV, V = 0.4844 eV
Wells p-pi: E(0) = -16.432 eV, E(edge) = -16.172 eV, V = -0.0650 eV
Input: d = 0.35 nm, fcc edge a = 0.495 nm
Input: s level -8.0 eV, p level 0 eV
Input: V_ss = -0.4 eV, V_sp = 0.7 eV
Input: V_pp-sigma = 1.4 eV, V_pp-pi = -0.3 eV
Input: spin-orbit constant = 1.0 eV
Chain s, unmixed: E(0) = -8.80 eV, E(edge) = -7.20 eV, mass(0) = 0.778 m_e
Chain p-sigma, unmixed: E(0) = 2.80 eV, E(edge) = -2.80 eV, mass(0) = -0.222 m_e
Chain p-pi, unmixed: E(0) = -0.60 eV, E(edge) = 0.60 eV, mass(0) = 1.037 m_e
Chain: p-sigma minus s energy at k=0: 11.60 eV
Chain: mixing term 4 V_sp^2/D = 0.169 eV
Chain: V_sp at which the local peak is lost: 2.01 eV
Chain p-sigma with mixing: E(0) = 2.80 eV, E(edge) = -2.80 eV
fcc p bands at Gamma, no spin-orbit: 3.20 eV
fcc longitudinal p band at X: -5.60 eV
fcc transverse p bands at X: 1.20 eV
fcc ratio V_pp-sigma/|V_pp-pi|: 4.67
fcc Gamma-K, p only: top above Gamma by 0.408 eV
fcc Gamma-K, p only: top at cos(qa/2) = 0.415
fcc Gamma-K, s-p and spin-orbit: rise 0.067 eV
fcc Gamma-K, s-p and spin-orbit: top at cos(qa/2) = 0.522
fcc longitudinal d2E/dtheta2 at Gamma, p only: -4.40 eV
fcc longitudinal d2E/dtheta2 at Gamma, s-p mixed: -2.44 eV
Spin-orbit splitting at Gamma: 1.50 eV
Full model p pairs at Gamma (eV): [2.2 3.7 3.7]
Full model p pairs at X (eV): [-5.68  0.78  1.7 ]
Full model s band: Gamma -12.80 eV, X -6.40 eV
Thermal energy at 300 K: 0.0259 eV
OK
```
